# Intersite V and the site-set dependence of the Hubbard U: a program that tests the result

```python
"""Hubbard U and V from site-occupation response, and their site-set dependence.

Result under test: F = inv(chi0) - inv(chi) has U on its diagonal and V off it.
chi  = d(occupation)/d(site shift), self-consistent;
chi0 = the same with the interaction potential frozen.
If ligands L are dropped and only metals M kept, the metal-only matrix is
F_MM + F_ML X + X0^T F_LM + X0^T F_LL X,
X = chi_LM inv(chi_MM), X0 = chi0_LM inv(chi0_MM).
Model: ring of cells with orbitals M, L, R (R = outer orbital), energy
sum(h*rho) + (n-ref).kernel.(n-ref)/2, all energies in hartree.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
CELLS = 8
M, L, R = 0, 1, 2
inv = np.linalg.inv


def ring(block, link):
    """Ring matrix: block inside each cell, link from L to M of the next cell."""
    matrix = np.kron(np.eye(CELLS), np.array(block, float))
    for cell in range(CELLS):
        i, j = 3 * cell + L, 3 * ((cell + 1) % CELLS) + M
        matrix[i, j] = matrix[j, i] = link
    return matrix


def density_matrix(hamiltonian, pairs):
    orbitals = np.linalg.eigh(hamiltonian)[1][:, :pairs]
    return 2 * orbitals @ orbitals.T


def scf(h, kernel, ref, pairs, shift, start):
    """Self-consistent occupations and energy (shift energy not included)."""
    n = start.copy()
    for _ in range(3000):
        rho = density_matrix(h + np.diag(shift + kernel @ (n - ref)), pairs)
        out = np.diag(rho).copy()
        if np.max(abs(out - n)) < 3e-13:
            d = out - ref
            return out, np.sum(rho * h) + 0.5 * d @ kernel @ d
        n += 0.4 * (out - n)
    raise RuntimeError("self-consistency not reached")


def finite_difference_response(h, kernel, ref, pairs):
    """Ground state, frozen Hamiltonian, chi0 and chi by five-point differences."""
    size, step = len(h), 2e-3
    n0, _ = scf(h, kernel, ref, pairs, np.zeros(size), ref)
    h_frozen = h + np.diag(kernel @ (n0 - ref))
    chi0, chi = np.zeros((size, size)), np.zeros((size, size))
    for site in range(size):
        for multiple, weight in ((-2, 1), (-1, -8), (1, 8), (2, -1)):
            shift = np.zeros(size)
            shift[site] = multiple * step
            factor = weight / (12 * step)
            bare = np.diag(density_matrix(h_frozen + np.diag(shift), pairs))
            chi0[:, site] += factor * bare
            chi[:, site] += factor * scf(h, kernel, ref, pairs, shift, n0)[0]
    return n0, h_frozen, chi0, chi


def bloch(matrix, q):
    return sum(np.exp(-1j * q * c) * matrix[3 * c:3 * c + 3, :3]
               for c in range(CELLS))


def sternheimer_response(h_frozen, kernel, q):
    """chi0(q) and self-consistent chi(q) from first-order wavefunctions."""
    kernel_q, data = bloch(kernel, q), []
    for k in 2 * np.pi * np.arange(CELLS) / CELLS:
        energies, states = np.linalg.eigh(bloch(h_frozen, k))
        h_kq = bloch(h_frozen, k + q)
        filled = np.linalg.eigh(h_kq)[1][:, 0]
        projector = np.outer(filled, filled.conj())
        operator = h_kq + projector - energies[0] * np.eye(3)
        solver = -np.linalg.solve(operator, np.eye(3) - projector)
        data.append((states[:, 0], solver))

    def respond(potential):
        # two spins, and two equal terms by time reversal
        return 4 / CELLS * sum(
            u.conj()[:, None] * (s @ (u[:, None] * potential)) for u, s in data)

    chi0 = respond(np.eye(3))
    dn = chi0.copy()
    for _ in range(3000):
        new = respond(np.eye(3) + kernel_q @ dn)
        if np.max(abs(new - dn)) < 1e-12:
            return chi0, new
        dn += 0.4 * (new - dn)
    raise RuntimeError("first-order self-consistency not reached")


def second_derivative(function, step=3e-4):
    values = [function(m * step) for m in (-2, -1, 0, 1, 2)]
    return np.dot([-1, 16, -30, 16, -1], values) / (12 * step**2)


# ---------- model parameters (hartree) ----------
level_M, level_L, level_R = 0.25, 0.0, 0.30
hop_short, hop_long, hop_R = 0.07, 0.05, 0.08
U_M, U_L, V_short, V_long = 0.30, 0.20, 0.10, 0.07
U_R, V_R = 0.10, 0.05          # used only where R interacts
h = ring([[level_M, -hop_short, -hop_R],
          [-hop_short, level_L, -hop_R],
          [-hop_R, -hop_R, level_R]], -hop_long)
kernel = ring([[U_M, V_short, 0], [V_short, U_L, 0], [0, 0, 0]], V_long)
ref = np.tile([0.0, 2.0, 0.0], CELLS)
metals = np.arange(CELLS) * 3 + M
ligands = np.arange(CELLS) * 3 + L
both = np.sort(np.concatenate([metals, ligands]))
BB, MM = np.ix_(both, both), np.ix_(metals, metals)
LM, ML, LL = (np.ix_(ligands, metals), np.ix_(metals, ligands),
              np.ix_(ligands, ligands))

# ---------- U and V from finite-difference response ----------
n0, h_frozen, chi0, chi = finite_difference_response(h, kernel, ref, CELLS)
levels = np.linalg.eigvalsh(h_frozen)
gap = levels[CELLS] - levels[CELLS - 1]
assert gap > 0.05
assert np.allclose(chi, chi.T, atol=1e-7)
assert np.max(abs(chi.sum(axis=0))) < 1e-8      # electron number is fixed
F = inv(chi0[BB]) - inv(chi[BB])
assert np.allclose(F, kernel[BB], atol=1e-5)
# in the reduced list the order is M0, L0, M1, L1, ...
U_M_found, U_L_found, V_short_found, V_long_found = F[0, 0], F[1, 1], F[0, 1], F[1, 2]

# ---------- V from curvatures of the constrained energy ----------
interaction_curvature = []
for sign in (1, -1):
    dn = np.zeros(len(both))
    dn[0], dn[1] = 1, sign
    full_shift, bare_shift = np.zeros(len(h)), np.zeros(len(h))
    full_shift[both] = np.linalg.solve(chi[BB], dn)
    bare_shift[both] = np.linalg.solve(chi0[BB], dn)

    def full_energy(s):
        return scf(h, kernel, ref, CELLS, s * full_shift, n0)[1]

    def bare_energy(s):
        rho = density_matrix(h_frozen + np.diag(s * bare_shift), CELLS)
        return np.sum(rho * h_frozen)

    interaction_curvature.append(
        second_derivative(full_energy) - second_derivative(bare_energy))
V_energy = (interaction_curvature[0] - interaction_curvature[1]) / 4
assert abs(V_energy - V_short) < 1e-4

# ---------- the same from Sternheimer equations at each q ----------
F_cells = np.zeros((CELLS, 2, 2), complex)
chi_cells = np.zeros((CELLS, 3, 3), complex)
for q in 2 * np.pi * np.arange(CELLS) / CELLS:
    chi0_q, chi_q = sternheimer_response(h_frozen, kernel, q)
    F_q = inv(chi0_q[:2, :2]) - inv(chi_q[:2, :2])
    for cell in range(CELLS):
        phase = np.exp(1j * q * cell) / CELLS
        F_cells[cell] += phase * F_q
        chi_cells[cell] += phase * chi_q
assert np.allclose(chi_cells.reshape(-1, 3), chi[:, :3], atol=1e-6)
assert np.allclose(F_cells.reshape(-1, 2), F[:, :2], atol=1e-5)

# ---------- metals only ----------
F_metal = inv(chi0[MM]) - inv(chi[MM])
X = chi[LM] @ inv(chi[MM])
X0 = chi0[LM] @ inv(chi0[MM])
V_part = kernel[ML] @ X + X0.T @ kernel[LM]
UL_part = X0.T @ kernel[LL] @ X
assert np.allclose(F_metal, kernel[MM] + V_part + UL_part, atol=1e-5)

# ---------- no intersite interaction ----------
kernel_noV = np.diag(np.diag(kernel))
_, _, chi0_noV, chi_noV = finite_difference_response(h, kernel_noV, ref, CELLS)
F_noV = inv(chi0_noV[BB]) - inv(chi_noV[BB])
F_metal_noV = inv(chi0_noV[MM]) - inv(chi_noV[MM])
assert np.allclose(F_noV, kernel_noV[BB], atol=1e-5)
assert F_metal_noV[0, 0] > F_noV[0, 0] + 1e-4

# ---------- outer orbital interacts as well ----------
kernel_R = ring([[U_M, V_short, V_R], [V_short, U_L, V_R], [V_R, V_R, U_R]],
                V_long)
_, _, chi0_R, chi_R = finite_difference_response(h, kernel_R, ref, CELLS)
F_R = inv(chi0_R[BB]) - inv(chi_R[BB])
W = chi_R[:, both] @ inv(chi_R[BB])
W0 = chi0_R[:, both] @ inv(chi0_R[BB])
assert np.allclose(F_R, W0.T @ kernel_R @ W, atol=1e-5)
assert np.max(abs(F_R - kernel_R[BB])) > 1e-3    # renormalization is real

# ---------- closed metal-ligand pair ----------
h_pair = np.array([[level_M, -hop_short], [-hop_short, level_L]])
kernel_pair = np.array([[U_M, V_short], [V_short, U_L]])
ref_pair = np.array([0.0, 2.0])
_, _, c0, c = finite_difference_response(h_pair, kernel_pair, ref_pair, 1)
U_pair = 1 / c0[0, 0] - 1 / c[0, 0]
assert abs(np.linalg.det(c)) < 1e-7
assert abs(U_pair - (U_M + U_L - 2 * V_short)) < 1e-5
u = np.array([0.05, 0.0])
kernel_other = kernel_pair + u[:, None] + u[None, :]
_, _, _, c_other = finite_difference_response(h_pair, kernel_other, ref_pair, 1)
assert np.allclose(c, c_other, atol=1e-8)


def show(label, value, unit="hartree", digits=5):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"cells: {CELLS}; electrons per cell: {2 * CELLS // CELLS}")
print(f"levels M, L, R: {level_M}, {level_L}, {level_R} hartree")
print(f"hopping sizes short, long, R: {hop_short}, {hop_long}, {hop_R} hartree")
print(f"input U_M, U_L: {U_M}, {U_L} hartree")
print(f"input V short, long: {V_short}, {V_long} hartree")
print("reference occupations M, L, R:", *ref[:3])
print("occupations M, L, R:", *np.round(n0[:3], 4))
show("gap of frozen Hamiltonian", gap)
print("chi0 and chi in 1/hartree:")
for name, i, j in (("M0,M0", 0, 0), ("L0,L0", 1, 1), ("M0,L0", 0, 1),
                   ("L0,M1", 1, 3)):
    print(f"  {name}: chi0 {chi0[i, j]:.5f}, chi {chi[i, j]:.5f}")
print("M and L in the matrices:")
show("  U_M", U_M_found)
show("  U_L", U_L_found)
show("  V short", V_short_found)
show("  V long", V_long_found)
show("  V short from energy curvatures", V_energy)
show("  V short from Sternheimer", F_cells[0, 0, 1].real)
show("  V long from Sternheimer", F_cells[1, 0, 1].real)
print("M only in the matrices:")
show("  U_M", F_metal[0, 0])
show("  change from V terms", V_part[0, 0])
show("  change from U_L term", UL_part[0, 0])
show("  total change on dropping L", F_metal[0, 0] - U_M_found)
show("  M-M neighbour element", F_metal[0, 1])
print(f"  X on short, long ligand: {X[0, 0]:.4f}, {X[-1, 0]:.4f}")
print(f"  X0 on short, long ligand: {X0[0, 0]:.4f}, {X0[-1, 0]:.4f}")
print("all V set to zero:")
show("  U_M with L in matrices", F_noV[0, 0])
show("  U_M with M only", F_metal_noV[0, 0])
print(f"R interacts, input U_R {U_R}, V to R {V_R} hartree:")
show("  U_M", F_R[0, 0])
show("  U_L", F_R[1, 1])
show("  V short", F_R[0, 1])
show("  V long", F_R[1, 2])
print("closed M-L pair:")
show("  M-only U", U_pair)
show("  U_M + U_L - 2V", U_M + U_L - 2 * V_short)
print(f"  chi_MM, two kernels: {c[0, 0]:.6f}, {c_other[0, 0]:.6f} 1/hartree")
print(f"  second kernel U_M, U_L, V: {kernel_other[0, 0]:.2f}, "
      f"{kernel_other[1, 1]:.2f}, {kernel_other[0, 1]:.2f} hartree")
print("main results converted:")
show("  U_M with L", U_M_found * HARTREE_EV, "eV", 3)
show("  U_M without L", F_metal[0, 0] * HARTREE_EV, "eV", 3)
show("  V short", V_short_found * HARTREE_EV, "eV", 3)
show("  V long", V_long_found * HARTREE_EV, "eV", 3)
print("tests ok")
```

It prints:

```
cells: 8; electrons per cell: 2
levels M, L, R: 0.25, 0.0, 0.3 hartree
hopping sizes short, long, R: 0.07, 0.05, 0.08 hartree
input U_M, U_L: 0.3, 0.2 hartree
input V short, long: 0.1, 0.07 hartree
reference occupations M, L, R: 0.0 2.0 0.0
occupations M, L, R: 0.1625 1.7126 0.1249
gap of frozen Hamiltonian: 0.26000 hartree
chi0 and chi in 1/hartree:
  M0,M0: chi0 -0.84125, chi -0.69529
  L0,L0: chi0 -1.51501, chi -1.22143
  M0,L0: chi0 0.69477, chi 0.54199
  L0,M1: chi0 0.13427, chi 0.15337
M and L in the matrices:
  U_M: 0.30000 hartree
  U_L: 0.20000 hartree
  V short: 0.10000 hartree
  V long: 0.07000 hartree
  V short from energy curvatures: 0.10000 hartree
  V short from Sternheimer: 0.10000 hartree
  V long from Sternheimer: 0.07000 hartree
M only in the matrices:
  U_M: 0.24876 hartree
  change from V terms: -0.18800 hartree
  change from U_L term: 0.13676 hartree
  total change on dropping L: -0.05124 hartree
  M-M neighbour element: -0.04248 hartree
  X on short, long ligand: -0.7767, -0.2117
  X0 on short, long ligand: -0.8305, -0.1780
all V set to zero:
  U_M with L in matrices: 0.30000 hartree
  U_M with M only: 0.42982 hartree
R interacts, input U_R 0.1, V to R 0.05 hartree:
  U_M: 0.28353 hartree
  U_L: 0.18155 hartree
  V short: 0.08058 hartree
  V long: 0.07604 hartree
closed M-L pair:
  M-only U: 0.30000 hartree
  U_M + U_L - 2V: 0.30000 hartree
  chi_MM, two kernels: -0.530737, -0.530737 1/hartree
  second kernel U_M, U_L, V: 0.40, 0.20, 0.15 hartree
main results converted:
  U_M with L: 8.163 eV
  U_M without L: 6.769 eV
  V short: 2.721 eV
  V long: 1.905 eV
tests ok
```
